\section{Modal gain in high-contrast and slow-light guides: a one-mode model}
\label{app:gain}

A guided mode can grow faster per unit length than a plane wave in the same gain medium. This appendix derives the first-order formula for the modal gain and then tests it on a membrane that carries one standing wave across its thickness. With ideal walls the model is solved in closed form, also at finite gain. With the walls replaced by oxide below and vacuum above, it becomes an InP membrane on SiO$_2$.

\subsection{Conventions and general statement}

The guide is uniform along $z$, nonmagnetic and isotropic, and its permittivity $\varepsilon(x,y)$ is real before gain is added. Complex fields vary as $e^{i(\beta z-\omega t)}$, with $k_0=\omega/c=2\pi/\lambda$, $n_{\rm eff}=\beta/k_0$ and $\beta>0$. The material gain $g$ and the modal gain $G$ are power gains per length. A plane wave in the active medium therefore grows as $e^{gz}$ in power, which fixes the complex index
\begin{equation}
n_a-\frac{ig}{2k_0},\qquad
\Delta\varepsilon=-i\varepsilon_0\frac{n_a g}{k_0}+O(g^2),
\label{eq:index}
\end{equation}
and the mode has $\operatorname{Im}\beta=-G/2$.

Let $(\mathbf E_0,\mathbf H_0)$ be the mode at frequency $\omega$ and permittivity $\varepsilon$. Let $(\mathbf E,\mathbf H)$ be the mode after both have been changed by $\Delta\omega$ and $\Delta\varepsilon$. Maxwell's curl equations, $\nabla\times\mathbf E=i\omega\mu_0\mathbf H$ and $\nabla\times\mathbf H=-i\omega\varepsilon\mathbf E$, written for each solution at its own frequency and permittivity, give
\begin{equation}
\nabla\cdot(\mathbf E\times\mathbf H_0^*+\mathbf E_0^*\times\mathbf H)
=i\,\Delta\omega\,\mu_0\mathbf H\cdot\mathbf H_0^*
+i\,\Delta(\omega\varepsilon)\,\mathbf E\cdot\mathbf E_0^* .
\label{eq:recip}
\end{equation}
Integrate over the cross-section. The transverse flux vanishes if the fields decay outward, or if the tangential electric field is zero on the boundary. The $z$ derivative contributes a factor $i\Delta\beta$. To first order the changed fields may be replaced by the original ones, whose label 0 is now dropped:
\begin{equation}
2\Delta\beta\int{\rm Re}(\mathbf E\times\mathbf H^*)_z\,dA
=\Delta\omega\int\mu_0|\mathbf H|^2dA+\int\Delta(\omega\varepsilon)|\mathbf E|^2dA .
\label{eq:first}
\end{equation}

For gain at fixed frequency, set $\Delta\omega=0$, insert Eq.~\eqref{eq:index} and use $\Delta\beta=-iG/2$. The result is
\begin{equation}
G=\Gamma g,\qquad
\Gamma=\frac{c\,\varepsilon_0 n_a\int_{\rm act}|\mathbf E|^2dA}
{\int{\rm Re}(\mathbf E\times\mathbf H^*)_z\,dA}.
\label{eq:gamma}
\end{equation}
The numerator covers the active region and the denominator the whole cross-section. A plane wave in the active medium has a flux density ${\rm Re}(\mathbf E\times\mathbf H^*)_z=c\varepsilon_0n_a|\mathbf E|^2$, so that $\Gamma=1$ in this case.

The same first-order equation gives the group index $n_g=c\,d\beta/d\omega$. Set the change of $\varepsilon$ to zero and take a nondispersive medium, so that $\Delta(\omega\varepsilon)=\varepsilon\Delta\omega$. The complex Poynting theorem, integrated over the cross-section of a mode with real $\beta$, gives $\int\mu_0|\mathbf H|^2dA=\int\varepsilon|\mathbf E|^2dA$. Hence
\begin{equation}
\int{\rm Re}(\mathbf E\times\mathbf H^*)_z\,dA
=\frac{c}{n_g}\int\varepsilon|\mathbf E|^2dA ,
\label{eq:flux}
\end{equation}
and
\begin{equation}
\Gamma=\frac{n_g}{n_a}f_E,\qquad
f_E=\frac{\int_{\rm act}\varepsilon_0n_a^2|\mathbf E|^2dA}{\int\varepsilon|\mathbf E|^2dA}.
\label{eq:energy}
\end{equation}
Here $f_E$ is the fraction of the electric energy that lies in the active region. Since $f_E\le1$, a value $\Gamma>1$ requires $n_g>n_a$ in a nondispersive guide.

For a TE mode of a slab with normal $x$, the electric field is $E_y(x)$. The curl equation gives $H_x=-\beta E_y/(\omega\mu_0)$, and the flux density is $c\varepsilon_0n_{\rm eff}|E_y|^2$. Equation~\eqref{eq:gamma} becomes
\begin{equation}
\Gamma=\frac{n_a}{n_{\rm eff}}f,\qquad
f=\frac{\int_{\rm act}|E_y|^2dx}{\int|E_y|^2dx}.
\label{eq:te}
\end{equation}
The two fractions $f_E$ and $f$ carry different weights, and each belongs to its own prefactor.

\subsection{The smallest model: one standing wave between walls}

Take a core of thickness $d$ and index $n$ between two ideal walls at which $E_y=0$. Its lowest TE mode is one sine function,
\begin{equation}
E_y=\sin(qx),\qquad q=\frac{\pi}{d},\qquad
\beta_0^2=n^2k_0^2-q^2 ,
\label{eq:wall}
\end{equation}
and therefore
\begin{equation}
n_{\rm eff}=\sqrt{n^2-\left(\frac{\lambda}{2d}\right)^2},\qquad
n_g=\frac{d\beta_0}{dk_0}=\frac{n^2}{n_{\rm eff}} .
\label{eq:wallindex}
\end{equation}
The mode propagates if $d>d_c=\lambda/(2n)$. As $d$ falls to $d_c$, the effective index goes to zero and the group index diverges. One transverse function thus contains the slow-light limit.

Let the gain medium fill the core, with $n_a=n$. Both fractions are then 1, and both forms of the general statement give
\begin{equation}
\Gamma=\frac{n}{n_{\rm eff}}=\frac{n_g}{n}>1 .
\label{eq:wallgamma}
\end{equation}
The sine function shows the reason. It is the sum of two plane waves with wave vectors $(\pm q,\beta_0)$, each of length $nk_0$. They run at an angle $\theta$ to the axis with $\cos\theta=\beta_0/(nk_0)=n_{\rm eff}/n$. While the mode advances by $z$, each wave covers a path $z/\cos\theta$ in the gain medium. To first order its power grows by $\exp(gz/\cos\theta)$, which is the growth $e^{\Gamma gz}$ of Eq.~\eqref{eq:wallgamma}.

\subsection{Solution at finite gain}

A uniform complex index leaves the sine function a solution. The propagation constant follows without perturbation theory from
\begin{equation}
\beta^2=\left(nk_0-\frac{ig}{2}\right)^2-q^2 .
\label{eq:complex}
\end{equation}
Write $\beta=\beta_r-iG/2$ and separate the parts:
\begin{equation}
\beta_r^2-\frac{G^2}{4}=X,\qquad \beta_rG=nk_0g,\qquad
X=\beta_0^2-\frac{g^2}{4}.
\label{eq:parts}
\end{equation}
Since $|\beta|^2=\beta_r^2+G^2/4=\sqrt{X^2+n^2k_0^2g^2}$, subtraction of the first relation gives
\begin{equation}
G=\sqrt{2\left(\sqrt{X^2+n^2k_0^2g^2}-X\right)} .
\label{eq:exact}
\end{equation}
The positive root belongs to $g>0$ and $\beta_r>0$.

For $\beta_0>0$, expand Eq.~\eqref{eq:complex} in $g$. With $b(N)=\sqrt{N^2-q^2}$ and $N=nk_0$, the imaginary part gives $G=g\,b'-g^3b'''/24+O(g^5)$. The derivatives are $b'=N/\beta_0$ and $b'''=3q^2N/\beta_0^5$, so that
\begin{equation}
\frac{G}{g}=\frac{n}{n_{\rm eff}}
\left[1-\frac{q^2g^2}{8\beta_0^4}+O(g^4)\right].
\label{eq:series}
\end{equation}
The leading term is the general statement. The correction lowers the gain, and its factor $\beta_0^{-4}$ makes it grow towards cutoff.

At cutoff itself $\beta_0=0$, and Eq.~\eqref{eq:exact} reduces to
\begin{equation}
G_c=\sqrt{2\sqrt{\frac{g^4}{16}+n^2k_0^2g^2}+\frac{g^2}{2}} .
\label{eq:cutoff}
\end{equation}
The modal gain stays finite there, although the first-order $\Gamma$ diverges. For $g\to0$ it tends to $\sqrt{2nk_0g}$. The response to a small gain is then a square root, which no finite factor $\Gamma$ can represent.

\subsection{Numbers for the wall model}

The vacuum wavelength is 1550 nm. The core permittivity is set to the compiled high-frequency dielectric constant of InP, 9.6 (Rakita 2019), which gives $n=$ 3.098. Its use at this wavelength, without dispersion, is an assumption of the model. The photon energy is 0.800 eV, below the compiled InP gap of 1.35 eV (Wing 2021). The gain is therefore assigned to an active medium whose index is assumed equal to that of InP. Its material gain is assumed to be $g=$ 1000 cm$^{-1}$.

The cutoff thickness is $d_c=$ 250 nm. Table~\ref{tab:wall} lists three filled cores. The last column contains $\delta=1-G/(\Gamma g)$, with $G$ from Eq.~\eqref{eq:exact} and $\Gamma$ from Eq.~\eqref{eq:wallgamma}.

\begin{table}[h]
\caption{Filled core between ideal walls.}
\label{tab:wall}
\begin{tabular}{ccccc}
$d$ (nm) & $n_{\rm eff}$ & $n_g$ & $\Gamma$ & $10^5\,\delta$\\
\hline
260 & 0.846 & 11.4 & 3.66 & 132\\
300 & 1.71 & 5.61 & 1.81 & 5.93\\
400 & 2.42 & 3.97 & 1.28 & 0.835\\
\end{tabular}
\end{table}

At $d=d_c$, Eq.~\eqref{eq:cutoff} gives $G_c/g=$ 15.9. This ratio belongs to the assumed $g$ and is not a constant of the guide.

The active medium need not fill the core. Let it be a centred layer of thickness $a$, with InP on both sides. Integration of $\sin^2(qx)$ gives
\begin{equation}
f=\frac{a}{d}+\frac1\pi\sin\frac{\pi a}{d},\qquad
\Gamma=\frac{n}{n_{\rm eff}}f .
\label{eq:layer}
\end{equation}
For $a=$ 100 nm and $d=$ 300 nm the fraction is $f=$ 0.609, and $\Gamma=$ 1.103. The factor exceeds unity although part of the field lies outside the gain medium.

This case can be checked without the perturbation integral. For a small real index change, Eq.~\eqref{eq:first} gives $\Delta n_{\rm eff}=\Gamma\,\Delta n_a$, so $\Gamma$ is the slope $\partial n_{\rm eff}/\partial n_a$ at fixed frequency. Let the layer have index $n_a$ and the InP index $n$. Matching $E_y$ and its derivative at the layer faces gives, for the even mode,
\begin{equation}
\kappa_1\cot\frac{\kappa_1(d-a)}{2}=\kappa_2\tan\frac{\kappa_2a}{2},
\label{eq:match}
\end{equation}
with $\kappa_1=k_0\sqrt{n^2-n_{\rm eff}^2}$ and $\kappa_2=k_0\sqrt{n_a^2-n_{\rm eff}^2}$. Solving this for $n_a=n\pm$ 0.001 gives a slope of 1.103, which agrees with the integral.

\subsection{Opening the walls: InP membrane on SiO$_2$}

Now remove the walls. The membrane occupies $0<x<d$, with oxide below and vacuum above. The oxide index is assumed to be $n_s=$ 1.45. The active medium again fills the core. With
\begin{equation}
\kappa=k_0\sqrt{n^2-n_{\rm eff}^2},\quad
\gamma_s=k_0\sqrt{n_{\rm eff}^2-n_s^2},\quad
\gamma_c=k_0\sqrt{n_{\rm eff}^2-1},
\label{eq:constants}
\end{equation}
the core field is $\cos(\kappa x-\phi)$, and the outer fields decay as $e^{\gamma_sx}$ and $e^{-\gamma_c(x-d)}$. Continuity of $E_y$ and its derivative gives $\tan\phi=\gamma_s/\kappa$ and, for the lowest mode,
\begin{equation}
\kappa d=\arctan\frac{\gamma_s}{\kappa}+\arctan\frac{\gamma_c}{\kappa}.
\label{eq:slab}
\end{equation}
For a chosen $n_{\rm eff}$ this is a closed expression for $d$; for a chosen $d$ it is one equation for $n_{\rm eff}$.

The next TE mode has an additional $\pi$ on the right. The left side falls and the right side rises with $n_{\rm eff}$, so this mode requires that the left side exceed the right at $n_{\rm eff}=n_s$. That happens above a thickness of 316 nm. At $d=$ 300 nm the membrane thus guides one TE mode.

The integrals of the squared field yield
\begin{equation}
f=\frac{d+\dfrac{\gamma_s}{\kappa^2+\gamma_s^2}+\dfrac{\gamma_c}{\kappa^2+\gamma_c^2}}
{d+\dfrac1{\gamma_s}+\dfrac1{\gamma_c}} .
\label{eq:openf}
\end{equation}
The numerator is twice the integral over the core, and the denominator twice that over all $x$. Equation~\eqref{eq:slab} gives $n_{\rm eff}=$ 2.655, and Eq.~\eqref{eq:openf} gives $f=$ 0.868. The modal factor is
\begin{equation}
\Gamma=\frac{n}{n_{\rm eff}}f=1.013.
\label{eq:openg}
\end{equation}
It exceeds unity, but it is smaller than the value 1.81 between walls at the same thickness. The open mode has a larger effective index, and part of its field lies outside the active core.

For the energy form, equate the TE flux to Eq.~\eqref{eq:flux}. This gives
\begin{equation}
n_g=\frac{\int\varepsilon|E_y|^2dx}{\varepsilon_0n_{\rm eff}\int|E_y|^2dx}=3.219.
\label{eq:openng}
\end{equation}
The numerical derivative of $n_{\rm eff}k_0$ with respect to $k_0$, taken from Eq.~\eqref{eq:slab}, is 3.219.

\subsection{Comparison with the general statement}

Table~\ref{tab:compare} sets the two factorizations side by side for $d=$ 300 nm. In each row the product of the first two entries and the product of the next two give the same $\Gamma$.

\begin{table}[h]
\caption{Two factorizations of the modal factor.}
\label{tab:compare}
\begin{tabular}{lccccc}
model & $n_a/n_{\rm eff}$ & $f$ & $n_g/n_a$ & $f_E$ & $\Gamma$\\
\hline
walls, filled core & 1.81 & 1 & 1.81 & 1 & 1.81\\
walls, centred layer & 1.81 & 0.609 & 1.81 & 0.609 & 1.10\\
InP on SiO$_2$, filled & 1.17 & 0.868 & 1.04 & 0.975 & 1.01\\
\end{tabular}
\end{table}

Between walls the permittivity is uniform, so $f=f_E$ and the prefactors coincide. In the open membrane the core has the highest permittivity. The energy weight then favours the core, $f_E>f$, and the prefactor $n_g/n_a$ is correspondingly smaller than $n_a/n_{\rm eff}$. Combining $f_E$ with $n_a/n_{\rm eff}$ would overestimate $\Gamma$ by the factor $f_E/f$.

A factor above unity does not make the medium amplify faster in time. Multiply the modal gain by the group velocity $v_g=c/n_g$ and use Eq.~\eqref{eq:energy}:
\begin{equation}
Gv_g=\frac{c}{n_a}\,f_E\,g\le\frac{c}{n_a}\,g .
\label{eq:rate}
\end{equation}
The bound is the temporal rate of a plane wave in the active medium, here 9.68 ps$^{-1}$. The filled core between walls reaches it at every thickness above cutoff, to first order in $g$. The slow mode gains more per length because it spends more time on that length.

The premises differ in reach. Equation~\eqref{eq:gamma} needs a mode with real $\beta$ before the gain is added and a first-order change. Equation~\eqref{eq:energy} also needs nondispersive media, and Eq.~\eqref{eq:te} a TE slab mode. In the filled wall model, Eq.~\eqref{eq:series} gives the condition for the first-order step in closed form: $q^2g^2\ll8\beta_0^4$.